Implanted Compound in a Receding Sputter Target Without Surface Chemisorption

**1. The situation**

A chromium target is sputtered by a beam of argon ions mixed with some molecular nitrogen ions. The chamber is pumped so well that hardly any nitrogen reaches the target as gas. Each nitrogen ion splits on impact, and its atoms come to rest about a nanometre below the surface, where they can bind chromium. Meanwhile sputtering removes the surface and carries the implanted layer towards it. Does nitride survive in the steady state, and how much?

It does, for any nonzero implanted flux, finite recession speed and nonzero reaction constant. The nitride is continually renewed. In the model below it is not, however, a steady layer buried under clean metal: the steady compound fraction is largest at the surface. A buried maximum is then transient; it appears, for example, at start-up. Section 7 names an effect that can change this.

**2. Balances in the frame of the surface**

Let z be the depth below the moving surface, measured as metal atoms per area divided by the density n₀ of the pure metal. With this measure swelling does not alter the balances; it enters when z is converted to real thickness. Concentrations are likewise per metal-equivalent volume:

M = unreacted metal, R = free reactive atoms, C = metal bound in compound.

The compound holds s reactive atoms per metal atom. The ion flux is J, and c reactive atoms per ion are implanted and retained on impact, so F = cJ. Their depth distribution p(z) is normalised and taken as independent of composition. The reaction constant k is taken as independent of composition in these units. The target is laterally uniform, the removed layer leaves with all it contains, and diffusion, mixing, outgassing and the breaking of compound bonds by ions are set aside until Section 7. The algebra is classical and holds in any consistent units, atomic units included.

In the surface frame the material moves with velocity −v. Conservation therefore gives

∂M/∂t = v ∂M/∂z − kMR
∂R/∂t = v ∂R/∂z + Fp − skMR
∂C/∂t = v ∂C/∂z + kMR.

Adding the first and third equations removes the reaction, so M + C keeps its initial value n₀. Adding s times the third to the second removes it from the total reactive content N = R + sC:

∂N/∂t = v ∂N/∂z + Fp.

In the steady state v dN/dz = −Fp. Since N vanishes at great depth, integration from z to infinity gives

N(z) = (F/v) S(z), S(z) = ∫_z^∞ p(y) dy.

S is the fraction of implanted atoms that stop deeper than z. As S(0) = 1, the surface value is N(0) = F/v, and the outgoing flux vN(0) equals the implanted flux F. The retained dose is

Q = ∫₀^∞ N dz = (F/v) ∫₀^∞ S dz = F⟨z⟩/v.

The last step is an integration by parts with dS/dz = −p. The dose is thus the arrival rate times the mean residence time ⟨z⟩/v.

**3. The steady compound profile**

Define

θ = C/n₀, φ = F/(s n₀ v), κ = k s n₀/v.

Then M = n₀(1 − θ) and R = N − sC = s n₀(φS − θ). The steady equation for C becomes

dθ/dz = −κ(1 − θ)(φS − θ).

This is nonlinear, but w = θ/(1 − θ) makes it linear. Since dw/dz = (dθ/dz)/(1 − θ)² and 1/(1 − θ) = 1 + w,

dw/dz = −κ(φS − θ)/(1 − θ) = −κφS(1 + w) + κw
= κ(1 − φS)w − κφS.

Multiply by E(z) = exp{−κ∫₀^z [1 − φS(x)] dx}. The term proportional to w is absorbed in the derivative:

d(wE)/dz = −κφS E.

Deep in the target w → 0. Also E → 0, because ∫S dx = ⟨z⟩ is finite. Integrating from z to infinity and dividing by E(z) gives

w(z) = ∫_z^∞ κφS(y) exp{−κ∫_z^y [1 − φS(x)] dx} dy,
θ = w/(1 + w).

The integrand is nowhere negative, so θ > 0 at every depth where S(z) > 0, and in particular at the surface. This proves persistence without chemisorption. It does not promise a large amount: θ tends to zero with F or with k.

The shape follows from the sign of R. Its steady equation has the solution that vanishes at depth

R(z) = (F/v) ∫_z^∞ p(y) exp{−(sk/v)∫_z^y M(x) dx} dy ≥ 0.

Hence dθ/dz = −kMR/(v n₀) ≤ 0. In this model a layer can gain compound on its way to the surface but has no process that destroys it, so the compound fraction cannot have a buried maximum in the steady state.

As a test of the profile formula, the three rate equations were integrated for a layer carried from deep in the target. For (φ, κa, s) = (0.4, 2, 1), (0.8, 20, 2) and (1.2, 60, 1.5), with the distribution of Section 6 and z/a = 0, 1 and 2.5, the largest absolute difference in θ was 3.2 × 10⁻⁹.

**4. Slow supply and fast reaction**

For φ ≪ 1 the term φS in the exponent can be dropped, and w ≈ θ. At the surface

θ(0) ≈ φ ∫₀^∞ κ exp(−κy) S(y) dy.

Integration by parts, with S(0) = 1 and dS/dy = −p, gives

θ(0) ≈ φ[1 − p̂(κ)], p̂(q) = ∫₀^∞ p(y) exp(−qy) dy.

An atom implanted at depth y reaches the surface after a time y/v. In nearly pure metal it reacts at the rate s k n₀ = κv, so it arrives unreacted with probability exp(−κy). The bracket is therefore the probability of reacting before being sputtered.

For fast reaction, integrate the steady C equation over depth: k∫MR dz = vC(0) ≤ v n₀. The integral of MR then vanishes as k → ∞, so metal and free reactive atoms cannot coexist. Where φS < 1, M = 0 would require negative R, hence R = 0 and θ = φS. Where φS > 1, R is positive because θ ≤ 1, hence M = 0 and θ = 1. Together,

θ(z) = min[1, φS(z)].

If φ > 1, the saturated region near the surface also contains free reactive atoms.

**5. Feedback through the sputter yield**

Suppose that the compound sputters more slowly than its metal. Let Y be the number of metal atoms removed per ion, with the linear surface rule

Y = Ym − Δθ(0), Δ = Ym − Yc > 0, v = JY/n₀.

Here Ym and Yc belong to metal and compound, and all ions are given the same yield. Substitution of v gives φ = c/(sY), so the ion flux cancels. In the fast-reaction limit below saturation θ(0) = φ, and therefore

θ(0)[Ym − Δθ(0)] = c/s,

θ(0) = {Ym ∓ √(Ym² − 4Δc/s)}/(2Δ).

A saturated state has Y = Yc and needs φ ≥ 1, that is c ≥ sYc. The left side of the quadratic relation is greatest at θ(0) = Ym/(2Δ). This lies below one if Yc < Ym/2. The relation then rises to its maximum and falls to Yc at θ(0) = 1, so three steady states exist for

sYc < c < sYm²/(4Δ).

The width of this window is s(Ym − 2Yc)²/(4Δ). If Yc ≥ Ym/2, the relation rises all the way to saturation and there is one state for each c.

To find which states are stable, follow the material that reaches the surface at time t. An atom implanted a time τ earlier must have stopped at a depth equal to the recession since then:

N(0,t) = F∫₀^∞ p(ℓ) dτ, ℓ = ∫_{t−τ}^t v(t′) dt′.

Let the speed be v + u exp(λt), with u small. Then δℓ = u exp(λt)[1 − exp(−λτ)]/λ. Insert this in δN = F∫p′(vτ)δℓ dτ and integrate by parts. The boundary terms vanish because δℓ = 0 at τ = 0 and p vanishes at depth. The result is

δN(0,t) = −(F/v²) p̂(λ/v) u exp(λt).

Below saturation δv = −(JΔ/n₀)δN(0)/(s n₀). The two minus signs cancel, leaving

1 = A p̂(λ/v), A = JΔF/(s n₀²v²) = Δθ(0)/Y.

The last form uses J/(n₀v) = 1/Y and F/(s n₀v) = θ(0). Since p is a normalised probability density, |p̂| ≤ 1 when Re λ ≥ 0. For A < 1 there is no growing solution. For A > 1, p̂ falls continuously from 1 to 0 along the positive real axis, so a growing solution exists. The boundary A = 1 gives θ(0) = Ym/(2Δ), the upper edge of the window. The lower root is therefore stable and the middle root unstable. In a saturated state with φ > 1, a small change of N(0) leaves Y unchanged, and the perturbation is carried out with the removed material. Within this fast-reaction model, implantation alone can produce hysteresis.

**6. Worked example: chromium and nitrogen**

Take CrN with s = 1, n₀ = 83 nm⁻³, Ym = 1.2 and Yc = 0.3. The beam carries 1.0 mA/cm² at 500 eV, which is J = 62.42 nm⁻² s⁻¹ for singly charged ions. With c = 0.36, F = 0.36 × 62.42 = 22.47 nm⁻² s⁻¹. The depth distribution is

p(z) = z exp(−z/a)/a², S(z) = (1 + z/a) exp(−z/a),

with a = 0.60 nm and ⟨z⟩ = 2a = 1.20 nm. The reaction constant k = 1.0 nm³/s is a model choice.

The fast-reaction window runs from c = 0.300 to 1.2²/(4 × 0.9) = 0.400. Time integrations in this limit with c placed 0.01 inside and outside each edge gave the expected survival or loss of the starting state. At c = 0.36 the unsaturated roots are

θ(0) = [1.2 ∓ √(1.44 − 1.296)]/1.8 = 0.456 and 0.878.

At k = 1.0 nm³/s the full formula gives 0.455, 0.880 and a nearly saturated third state, 1.000 to four digits.

Time integration of the full kinetics from bare metal reaches the low state. There Y = 0.790 and v = 62.42 × 0.790/83 = 0.594 nm/s. The retained dose is 22.47 × 1.20/0.594 = 45.4 nitrogen atoms per nm². The compound fraction falls to 0.1 at a metal-equivalent depth of 1.71 nm (17.1 Å).

A target first nitrided at larger c and then brought to the same c = 0.36 stays in the high state. Its recession speed is 0.226 nm/s, its dose 119.5 nm⁻², and θ = 0.1 lies at 2.47 nm (24.7 Å). The dose is larger because the same flux stays longer in the target.

For the middle state of the fast-reaction limit, Y = 1.2 − 0.9 × 0.8775 = 0.410 and A = 1.925. For this p, p̂(q) = (1 + aq)⁻², so

λ = (v/a)(√A − 1) = 0.199 s⁻¹.

The growth rate measured from two slightly displaced time integrations is also 0.199 s⁻¹.

The transient shows the buried layer. From bare metal at nearly constant v, after a recession ℓ,

N(z) = (F/v)[S(z) − S(z + ℓ)].

Setting the derivative to zero gives p(z) = p(z + ℓ), hence z = ℓ/[exp(ℓ/a) − 1]. After 0.120 nm of recession, at 0.133 s, this is 0.54 nm. The full kinetics has its compound peak at the same depth to this precision, with θ = 0.020 there and 0.005 at the surface.

If nitrogen is removed from the beam in the high state, θ(0) falls below 0.01 after 7.6 s and 4.11 nm of recession. Fast reaction gives the same depth from 1.2 S(ℓ) = 0.01. Persistence therefore requires continued implantation.

The reaction constant matters when reaction and removal compete. With the other settings fixed, k = 0.10 nm³/s still gives three states, the lowest at θ(0) = 0.430, but the upper two have almost merged, at 0.966 and 0.978; at 0.07 nm³/s only the low state is left. At 0.01 nm³/s there is one, at 0.210. For the latter, Y = 1.011, φ = 0.356 and κa = 0.655, so the slow-supply formula gives 0.356 × (1 − 1/1.655²) = 0.226. It is 8% above the full result. Here φ is not very small, and two errors partly cancel: dropping φS in the exponent lowers w, while replacing θ by w raises the estimate.

**7. The model beside a real target**

The density, yields and range are rough values for chromium under ions of a few hundred eV; the yield of the nitride and k are the least certain. The first is decisive: with Ym = 1.2 the fast-reaction window contains c = 0.36 only for 0.20 < Yc < 0.36, and for Yc ≥ 0.6 there is no window at any c. The N₂⁺ fraction of 0.18 assumes that both atoms of each ion are retained. Reflection would require a larger fraction for the same c. In a differentially pumped chamber with 2 × 10⁻⁷ Torr of residual nitrogen at 300 K, the gas could supply at most 6.8% of the implanted flux, even if every molecule stuck. That bound is not negligible here: added to c in the fast-reaction balance it gives a supply of 0.385 and moves the low state from 0.456 to 0.54. A magnetron is different. At 1 mTorr of nitrogen and ten times the current, with c fixed, this ratio becomes 0.068 × 5000/10 = 34 times the sticking probability. Chemisorption can then be neglected only if sticking is very weak.

Cascade mixing also moves nitrogen. If free and bound nitrogen share a diffusivity D, taken as uniform in depth,

D d²N/dz² + v dN/dz + Fp = 0.

Integration from z to infinity gives D dN/dz + vN = FS. With no mixing flux through the surface, dN/dz = 0 there, so N(0) = F/v is unchanged. A second integration, from the surface inward, gives −DN(0) + vQ = F⟨z⟩, or

Q = F⟨z⟩/v + DF/v².

A displacement threshold of 40 eV gives 0.8 × 500/(2 × 40) = 5 displacements per ion. Spread over the depth ⟨z⟩, with jumps of 0.5 nm, they give

D = [5J/(n₀⟨z⟩)] × 0.5²/6 = 0.13 nm²/s.

At fixed v the dose rises by roughly a fifth in the low state and a half in the high state. This applies D at all depths; if mixing stops near ⟨z⟩, where the displacements were placed, the rise is smaller. The quoted depths are therefore estimates for a target without mixing.

Ions also break nitride bonds, which the model omits. Let g be the breaking rate per bound metal atom. Where breaking and reaction balance at the surface,

(1 − θ)(φ − θ) = gθ/(k s n₀).

If each displacement broke one bond, g would be about 5J/(n₀⟨z⟩) = 3.1 s⁻¹, and the right side would be 0.038θ at k = 1.0 nm³/s. The low state would then fall to θ(0) ≈ 0.41. With φ = c/(sY) and c = 0.36, the left side stays below 0.005 for θ between 0.88 and 1, so the high state would be lost. For k near 1 nm³/s or larger it survives only if k s n₀ exceeds g by a factor of about 200; slower reaction needs more, about 300 at k = 0.2 nm³/s, because removal then competes as well. The hysteresis in the example therefore assumes that broken bonds are rare or heal almost at once.

Thermal migration at 350 K matches recession in the high state when

νh² exp(−E/k_BT)/6 = v⟨z⟩.

For an attempt rate ν = 10¹³ s⁻¹ and a hop h = 0.2 nm this gives E = 0.79 eV. A barrier well above this value is needed for migration to be negligible.

Swelling to a nitride density of 56 chromium atoms per nm³ adds 0.26 nm to the low-state layer and 0.66 nm to the high-state layer. The high state also has 20% more nitrogen at the surface than CrN can bind. A real target may release this excess, and the model omits that release.

The choice c = 0.36 is sensitive to the yields. If N₂⁺ removes half as many metal atoms as Ar⁺, both yields are multiplied by 1 − c/4, since the N₂⁺ fraction is c/2. The window moves to 0.279–0.364, and the example lies just inside its upper edge; adsorbed gas at the 6.8% bound would carry it past that edge and leave only the saturated state.

Preferential sputtering is also left out. If nitrogen leaves the surface r times as readily as chromium, relative to the surface composition, the supply needed to hold a given composition is multiplied by r, and so is the fast-reaction window. With equal ion yields and r = 0.8 it becomes 0.240–0.320, which excludes the example. If r > 1 and mixing acts, the surface balance rvN(0) = F gives D dN/dz = F(1 − 1/r) > 0 at the surface, so the nitrogen content has a steady maximum below it. In the fast-reaction limit below saturation, the compound has the same buried maximum. Cr₂N may form as well, and it binds twice as much metal per nitrogen atom, whereas the model counts CrN only. The low state has N/Cr = 0.46 at the surface, close to the 0.5 of Cr₂N; held as Cr₂N, this nitrogen would bind about 91% of the surface metal, so the picture of the low state as metal plus CrN, and the linear yield rule between them, may not describe real chromium. Hysteresis at this composition is thus a result for the stated parameters, not a prediction for every chromium target.

**8. Implementation**

For finite k, use the surface metal fraction m = 1 − θ(0) as the unknown; this keeps precision near saturation. For each trial m compute

Y = Ym m + Yc(1 − m), v = JY/n₀,
φ = c/(sY), κ = k s n₀/v,

then evaluate w(0) and seek all zeros of 1/(1 + w(0)) − m between 0 and 1. For the distribution used here the inner integral is

∫₀^z S(x) dx = 2a − (2a + z) exp(−z/a).

A search that stops at the first zero can miss coexisting states. Which stable state is reached depends on the history, so a process simulation must carry the depth profile from one beam setting to the next. The numerical output below lists the values for both histories.

Computed values

```
Cr density, metal / nitride: 83 / 56 nm^-3
yield, metal / nitride: 1.2 / 0.3 Cr per ion
depth scale a, mean depth: 0.60, 1.20 nm
ion energy: 500 eV; current: 1.0 mA/cm2
ion flux J: 62.42 nm^-2 s^-1
c: 0.36 N per ion; N2+ fraction: 0.18
implanted N flux F: 22.47 nm^-2 s^-1
reaction constant k: 1.0 nm^3/s
largest profile error in theta: 3.2e-09
fast-reaction window in c: 0.300 to 0.400
fast theta(0), low / middle: 0.4558 / 0.8775
finite-k theta(0), three roots: 0.4554, 0.8796, 1.0000
feedback A, low / middle: 0.519 / 1.925
growth rate, formula: 0.1992 s^-1
growth rate, marched: 0.1992 s^-1
bare history: theta(0) = 0.4553, Y = 0.7902
  recession: 0.5943 nm/s; phi: 0.4556
  retained N: 45.37 nm^-2
  Cr bound as nitride: 45.00 nm^-2
  theta at mean depth: 0.1831
  depth of theta=0.1: 1.713 nm = 17.13 A
  added thickness by swelling: 0.261 nm
nitrided history: theta(0) = 1.0000, Y = 0.3000
  recession: 0.2256 nm/s; phi: 1.2000
  retained N: 119.52 nm^-2
  Cr bound as nitride: 114.02 nm^-2
  theta at mean depth: 0.4841
  depth of theta=0.1: 2.467 nm = 24.67 A
  added thickness by swelling: 0.662 nm
early removed depth: 0.120 nm; time: 0.133 s
early theta, surface / peak: 0.0054 / 0.0200
early peak depth: 0.537 nm
N off, theta(0)<0.01 after: 7.57 s, 4.11 nm
k=0.01 nm^3/s: 1 state(s), lowest theta(0)=0.2104
k=0.10 nm^3/s: 3 state(s), lowest theta(0)=0.4297
k=1.00 nm^3/s: 3 state(s), lowest theta(0)=0.4554
mixing: threshold 40 eV, jump 0.5 nm
displacements per ion: 5.0; D: 0.131 nm^2/s
mixing dose gain, low / high: 18.3 / 48.2 %
residual N2: 2.0e-07 Torr at 300 K
adsorbed/implanted N at unit sticking: 6.8 %
target: 350 K; hop: 0.2 nm, 1e+13 s^-1
barrier where migration matches recession: 0.79 eV
nitrided surface N supersaturation: 20.0 %
window if N2+ yield is halved: 0.279 to 0.364
```
